\section*{Deterministic removal of Si(100) layers in a continuous cellular automaton}

\section{What must be decided}

An etch simulator is to reproduce a known Si(100) etch rate $v$. Two choices must be made before any profile is computed: the removal rate $p$ given to a surface atom, and the way time is advanced. In a continuous cellular automaton with event-controlled time steps, the first choice is $p=4v/a$, where $a$ is the cubic lattice constant. If the same $p$ is used with a careless fixed step, an etch meant to reach $50\,\mu\mathrm{m}$ can be predicted to reach $46.3\,\mu\mathrm{m}$. If it is used in a Monte Carlo model, the speed can change by a factor of two.

The reference for these statements is one result. A uniform, unmasked (100) layer whose atoms all start with occupation 1 vanishes at $t=1/p$, and layer $n$ vanishes at $n/p$. The conditions are derived below, together with what happens when they fail.

\section{Lattice and update rule}

Measure coordinates in units of $a/4$, with $z$ along the outward [001] normal. An atom on one diamond sublattice has bonds to
\begin{equation}
(1,1,1),\quad(-1,-1,1),\quad(1,-1,-1),\quad(-1,1,-1).
\label{bonds}
\end{equation}
On the other sublattice all signs are reversed. In both cases two bonds point up, two point down, and none lies within the layer. Successive (100) layers are therefore $a/4$ apart, and a top atom of an ideal, unreconstructed surface keeps $b=2$ bonds.

Each atom $i$ carries an occupation $\Pi_i$, initially 1. It obeys
\begin{equation}
\frac{d\Pi_i}{dt}=-r(b_i),\qquad r(2)=p,\qquad r(4)=0,
\label{rule}
\end{equation}
and is deleted when $\Pi_i=0$. A partly consumed atom still counts as a full neighbour until its deletion. The rates depend on the bond count alone; temperature and solution composition enter through their values.

\section{The uniform layer}

While the top layer is present, each of its atoms has $b=2$. Integrating (\ref{rule}) from $\Pi(0)=1$ gives
\begin{equation}
\Pi(t)=1-\int_0^t p\,dt'=1-pt .
\label{linear}
\end{equation}
Setting this to zero gives $t=1/p$. The atoms below have had four bonds throughout, so $r(4)=0$ has kept their occupations at 1. All top atoms disappear together, hence each atom below loses both upper neighbours at the same instant. It passes from four bonds to two and spends no time with three, which makes $r(3)$ irrelevant here. The second layer now has the initial condition of the first, with the clock reading $1/p$. By induction,
\begin{equation}
t_n=\frac{n}{p},\qquad v=\frac{a/4}{1/p}=\frac{pa}{4}.
\label{speed}
\end{equation}

For $p=120\,\mathrm{s^{-1}}$ and $a=0.54310\,\mathrm{nm}$, the layer spacing is $0.13578\,\mathrm{nm}$, the layer time is $8.333\,\mathrm{ms}$, and
\[
v=120\times0.13578=16.29\,\mathrm{nm/s}=0.978\,\mu\mathrm{m/min}.
\]
A three-dimensional lattice of twelve layers with 50 atoms each, in which bonds are counted from the geometry, loses its last layer at $100.000\,\mathrm{ms}=12/p$.

\section{Event-controlled algorithm}

Between two deletions no bond count changes. Every rate is then constant and every occupation is linear in time, so the next deletion occurs after
\begin{equation}
\tau=\min_{i:\,r(b_i)>0}\frac{\Pi_i}{r(b_i)} .
\label{event}
\end{equation}
Advancing by $\tau$ involves no time-discretization error:

\begin{verbatim}
set Pi[i] = 1 for all atoms; t = 0
repeat
    count bonds b[i] of every remaining atom
    rate[i] = r(b[i]); set it to 0 if masked
    if no rate is positive: stop
    tau = min(Pi[i]/rate[i]) over positive rates
    t = t + tau
    Pi[i] = Pi[i] - rate[i]*tau
    delete together all active atoms with Pi[i] <= eps
    record t as their removal time
\end{verbatim}

The tolerance, $\epsilon=10^{-12}$, keeps equal atoms together when rounding leaves some with a minute positive occupation. Deleting an atom early by $\epsilon$ shifts its time by at most $\epsilon/r$. All occupations in one event must be updated with the rates found before that event; deleting atoms and recounting bonds inside the update loop can make the result depend on the order of the loop.

A uniform surface costs one event per layer. An irregular one may need one event per atom. Scanning $N$ stored atoms at each event then costs $O(N)$ per deletion. A priority queue is cheaper: store for each active atom its occupation, the time $s_i$ of its last update, and its predicted deletion time $s_i+\Pi_i/r_i$. One deletion changes at most four bond counts, so at most four predictions are renewed, at $O(\log N_s)$ each for $N_s$ active atoms. Before a rate is changed, the occupation must be brought up to date with the old rate.

\section{Why a fixed step biases the speed}

With a fixed step $h$, a top atom has $\Pi=1-mph$ after $m$ steps. It is deleted at the first integer $m$ for which $mph\geq1$, namely $m=\lceil1/(ph)\rceil$. If the negative remainder is discarded and the next layer starts from 1, each layer takes
\begin{equation}
T_h=h\left\lceil\frac1{ph}\right\rceil,\qquad
0\leq T_h-\frac1p<h .
\label{ceiling}
\end{equation}
The inequality follows from $x\leq\lceil x\rceil<x+1$ with $x=1/(ph)$, multiplied by $h$. Relative to $1/p$, the error is less than $ph$. It has the same sign and size in every layer, so it does not average out with depth.

At $h=1\,\mathrm{ms}$, $ph=0.12$ and $1/(ph)=8.33$. Nine steps are needed and the layer time is $9.0\,\mathrm{ms}$, which is 8\% too long. Steps of $0.5$ and $0.1\,\mathrm{ms}$ give $8.5$ and $8.4\,\mathrm{ms}$, too long by 2\% and 0.8\%. Direct stepping on the lattice reproduces (\ref{ceiling}) in all three cases. The occupation itself is correct at the grid times before deletion: after $4\,\mathrm{ms}$ it is $1-0.12\times4=0.52$. The fault lies in the lost remainder.

If $ph>1$, one layer disappears per step and the speed becomes $a/(4h)$, independent of $p$. In the opposite limit, $ph\to0$, the speed tends to (\ref{speed}). A step $h=1/(Mp)$ with integer $M$ removes the bias for a two-bond terrace in exact arithmetic, but it need not suit the other rates in the table. On a computer it also needs the deletion test $\Pi\leq\epsilon$. With the test $\Pi\leq0$, rounding can leave a minute positive occupation and cost a whole extra step in every layer; for $M=5$ that would make the layer time 20\% too long. For a uniform layer with $ph\leq1$ one may instead subtract the overshoot from the next layer. On an irregular surface the unused time differs from atom to atom, and splitting the step at the deletion events is the consistent remedy.

\section{Stability of an uneven front}

Suppose the two upper neighbours of an atom vanish at $t_1\leq t_2$. Until $t_1$ the atom has four bonds and loses nothing. From $t_1$ to $t_2$ it has three bonds and loses $r(3)(t_2-t_1)$. If this is less than 1, the rest is consumed at rate $p$:
\begin{align}
T&=t_2+\frac{1-r(3)(t_2-t_1)}p\nonumber\\
 &=t_2-\rho(t_2-t_1)+\frac1p\nonumber\\
 &=(1-\rho)t_2+\rho t_1+\frac1p,\qquad \rho=\frac{r(3)}p .
\label{convex}
\end{align}

Let the removal times in one layer lie between $m$ and $M$, with $r(3)(M-m)<1$. For $0\leq\rho\leq1$ both weights in (\ref{convex}) are nonnegative and add to 1, so
\begin{equation}
m+\frac1p\leq T\leq M+\frac1p .
\label{range}
\end{equation}
The range in the next layer cannot exceed $M-m$, and the condition for (\ref{convex}) is inherited. It also ensures that no atom disappears before both its upper neighbours, as the derivation requires. Repeating (\ref{range}) adds $1/p$ per layer to both limits: an uneven start shifts the arrival time by a bounded amount and leaves the long-time speed unchanged.

On a finite periodic surface the range in fact tends to zero. The set of ancestors of an atom widens alternately along two directions until it includes every top atom. For $0<\rho<1$, the earliest top atom then enters each removal time with at least some fixed weight $w>0$, so the maximum is lowered by at least $w(M-m)$ relative to uniform translation. The minimum is not lowered, and the range shrinks by at least the factor $1-w$ over each such block of layers. For $\rho=0$ all atoms eventually inherit the latest initial time; for $\rho=1$ they inherit the earliest.

As an example, let the top occupations be drawn between 0.5 and 1, with $r(3)=30\,\mathrm{s^{-1}}$. The initial range is at most $0.5/p$, so $r(3)(M-m)\leq0.125$ and the condition holds. The computed range falls from $3.93\,\mathrm{ms}$ in the first layer to $0.51\,\mathrm{ms}$ in the twelfth. The individual times agree with (\ref{convex}). If $\rho>1$, one weight is negative and this proof of stability is lost.

\section{What the occupation does not mean}

The fraction $\Pi=1-pt$ is not the mean occupation of a Monte Carlo layer. If each exposed atom is removed at random with constant rate $p$, its survival probability $S$ obeys $dS/dt=-pS$, hence $S=e^{-pt}$. Its mean lifetime is
\begin{equation}
\int_0^\infty S\,dt=\int_0^\infty e^{-pt}\,dt=\frac1p .
\end{equation}
The two models share this mean lifetime but not the time dependence.

Take $N=800$ independent top atoms, with $r(3)=0$ so that no lower atom leaves first. At $t=1/p$ the automaton has removed all of them. Monte Carlo leaves a mean fraction $e^{-1}=0.368$, with binomial standard deviation
\[
\sqrt{\frac{e^{-1}(1-e^{-1})}{800}}=0.017 .
\]
When $j$ atoms remain, the mean wait for the next removal is $1/(jp)$. The last atom therefore leaves at the mean time
\begin{equation}
\frac1p\sum_{j=1}^{N}\frac1j=60.5\,\mathrm{ms},
\end{equation}
about seven times the automaton's layer time.

The event algorithm can nevertheless produce the Monte Carlo process. Replace each initial occupation by an independent random threshold $\theta_i$ with density $e^{-\theta}$ and mean 1. If an atom has survived a loss $\Lambda$, then
\begin{equation}
P(\theta>\Lambda+x\,|\,\theta>\Lambda)
=\frac{e^{-(\Lambda+x)}}{e^{-\Lambda}}=e^{-x}.
\end{equation}
The remainder is again exponential with mean 1. At rate $r_i$, the atom survives a further time $s$ with probability $e^{-r_is}$, as a random event of rate $r_i$ requires. This holds afresh after every change of neighbourhood, so random thresholds and direct event sampling define the same process.

This was tested by removing 192 atoms, equal in number to six layers, from a slab with 32 atoms per layer. The rates were $r(3)=30\,\mathrm{s^{-1}}$ and $r(1)=r(0)=1200\,\mathrm{s^{-1}}$, with 80 runs per method. Direct sampling took $47.9\pm0.5\,\mathrm{ms}$ and random thresholds $48.9\pm0.5\,\mathrm{ms}$, where the uncertainties are standard errors. The difference is 1.4 combined standard errors. The automaton takes $50.0\,\mathrm{ms}$, so with this table noise does not delay the removal of that many atoms. Six layers are only a transient: over several tens of layers the Monte Carlo surface roughens and, with this table, etches roughly 15\% faster than the automaton. The sign of the noise effect depends on $r(3)$.

\section{Noise can change the mean speed}

With $r(3)=0$, noise does delay the etch. An atom must then wait for both upper neighbours:
\begin{equation}
T=\max(t_1,t_2)+\frac{\theta}{p}.
\label{wait}
\end{equation}
The mean of a maximum is at least the larger of the two means. Each layer therefore adds at least $1/p$ to the mean removal time, and noise cannot raise the long-time speed in this case.

To connect the two models, divide each removal into $k$ independent random stages of rate $kp$. The threshold is then a sum of $k$ exponential numbers of mean $1/k$, so its mean is 1 and its variance is $k(1/k^2)=1/k$. One stage is Monte Carlo; $k\to\infty$ gives the automaton.

Iterating (\ref{wait}) upwards makes $pT_n$ the largest sum of thresholds along any path from layer $n$ to the top. There are fewer than $2^n$ paths, each with $n$ independent thresholds. For $0<\lambda<k$,
\begin{equation}
\langle e^{\lambda\theta}\rangle=\left(1-\frac{\lambda}{k}\right)^{-k}.
\end{equation}
For one path and $c>1$, Markov's inequality applied to the exponential of the sum gives
\begin{equation}
P\!\left(\sum_{j=1}^n\theta_j\geq nc\right)
\leq\exp\left\{-n\left[\lambda c+k\ln\left(1-\frac\lambda k\right)\right]\right\}.
\end{equation}
The bracket is largest where $c=1/(1-\lambda/k)$, that is, at $\lambda=k(1-1/c)$. Its value there is
\begin{equation}
k(c-1)+k\ln\frac1c=k(c-1-\ln c).
\end{equation}
Summing over the paths gives
\begin{equation}
P(pT_n\geq nc)\leq
\exp\{n[\ln2-k(c-1-\ln c)]\}.
\end{equation}
This tends to zero when the bracket is negative. The long-time slowdown is thus at most the root $c_*>1$ of
\begin{equation}
c_*-1-\ln c_*=\frac{\ln2}{k}.
\label{bound}
\end{equation}
For large $k$, put $c_*=1+\delta$. Since $\delta-\ln(1+\delta)\simeq\delta^2/2$, one finds $\delta\simeq\sqrt{2\ln2/k}$, and the deterministic speed is recovered.

Simulation with 800 atoms per layer, measured over layers 100 to 200, gives these speeds relative to $pa/4$:

\begin{center}
\begin{tabular}{rcc}
$k$ & simulated speed & lower bound $1/c_*$\\
1 & 0.445 & 0.373\\
16 & 0.789 & 0.755\\
64 & 0.885 & 0.866\\
1024 & 0.969 & 0.964
\end{tabular}
\end{center}

For $k=1$, doubling the lateral width changed the ratio by $-0.021$, and moving from layers 50--100 to layers 100--200 changed it by $-0.005$. The first shift also contains sampling scatter, because new random numbers were used. The table entries are single runs; for $k\leq64$ their third digit scatters by 0.001 to 0.004 between runs. A cell of $256\times256$ atoms measured over layers 500--1000 gives 0.440 for $k=1$, so a value near 0.44 is justified. With inert three-bond atoms, Monte Carlo thus needs $p$ raised by about $1/0.44\simeq2.3$ to match the automaton's speed. A rate table calibrated in one model should not be transferred to the other without recalibration.

\section{Mask edges and limits of the rate table}

Near a mask the neighbourhoods are unequal and the complete layer does not vanish. Keep $r(3)=0$ and open a square window of $W\times W$ top atoms with edges along $\langle110\rangle$. An atom below is attacked after both its upper neighbours have gone. These neighbours lie side by side along one $\langle110\rangle$ direction, and along the perpendicular one in the next layer. Each layer therefore loses one row, alternately in the two directions. With $q=0$ for the top layer, the number removed is
\begin{equation}
N_q=\left(W-\left\lceil\frac q2\right\rceil\right)
    \left(W-\left\lfloor\frac q2\right\rfloor\right)
\end{equation}
until a factor reaches zero. For $W=5$ the lattice calculation gives 25, 20, 16, 12, 9, 6, 4, 2 and 1 atoms. The last leaves at $9/p=75\,\mathrm{ms}$: the removed atoms still keep the uniform-layer timetable.

Rows are $a/\sqrt2$ apart. In two layers, a depth of $a/2$, each width shrinks by one row and each half-width by $a/(2\sqrt2)$ on average. The wall angle $\alpha$ from the surface satisfies
\begin{equation}
\tan\alpha=\frac{a/2}{a/(2\sqrt2)}=\sqrt2,
\qquad \alpha=54.74^\circ ,
\end{equation}
which is the angle between (100) and (111). A flat floor at depth $d$ requires an opening wider than $2d/\tan\alpha=\sqrt2\,d$, provided the walls are inert and the edges are aligned.

First-neighbour counting cannot describe all silicon planes. Projecting the bonds (\ref{bonds}) on $(1,1,1)$ gives $3,-1,-1,-1$; cutting the single outward bond leaves three. Projecting them on $(1,1,0)$ gives $2,-2,0,0$; cutting the outward bond again leaves three. The table must therefore assign the same $r(3)$ to ideal \{111\} and \{110\} terraces. Distinguishing them needs further information, such as second neighbours. The value $r(3)=30\,\mathrm{s^{-1}}$ in the examples above is illustrative and does not describe silicon in KOH. An ideal \{111\} double layer, of thickness $a/\sqrt3$, loses its three-bond atoms in $1/r(3)$ and then its one-bond atoms in $1/r(1)$. With $r(1)=1200\,\mathrm{s^{-1}}$ its speed would be 0.56 of the (100) speed; a ratio of 0.01 requires $r(3)\simeq0.5\,\mathrm{s^{-1}}$. This holds for the automaton on an ideal uniform terrace only; in Monte Carlo the same table gives a ratio of order 0.1 in a cell of 144 atoms per \{111\} layer. The (100) result survives this extension if all atoms of a fresh terrace still share one rate and covered atoms remain inert.

Two implementation faults are easy to detect. If $r(0)=0$, an atom that has lost all its neighbours stays suspended for ever. If the simulated slab is too shallow, its artificial solid base stops the etch.

\section{A 50 micrometre etch}

For the chosen $p$, the etch time is
\[
\frac{50\,000\,\mathrm{nm}}{16.293\,\mathrm{nm/s}}
=3069\,\mathrm{s}=51.15\,\mathrm{min}.
\]
With $1\,\mathrm{ms}$ steps the predicted depth after this time is $50\times8.333/9=46.3\,\mu\mathrm{m}$. The opening needed for a flat floor with inert walls is $70.7\,\mu\mathrm{m}$.

The rate corresponds roughly to Si(100) in hot KOH solution, for which $1\,\mu\mathrm{m/min}$ is a typical magnitude. The following inputs are also rough. With an activation energy of $0.6\,\mathrm{eV}$ at $353\,\mathrm{K}$, a rise of $1\,\mathrm{K}$ increases the rate by 5.7\%, or about $2.9\,\mu\mathrm{m}$ over this etch. Let two hydroxide ions be consumed per silicon atom, and let them diffuse through a $100\,\mu\mathrm{m}$ liquid film at $3\times10^{-5}\,\mathrm{cm^2/s}$ from a $6\,\mathrm{mol/L}$ solution. Equating consumption to diffusive supply gives a surface depletion of 1.5\%; the resulting rate change depends on the reaction order. For a \{111\} rate equal to 0.01 of the (100) rate, the wall retreats by $0.5\,\mu\mathrm{m}$ along its normal and undercuts the mask by $0.5/\sin\alpha=0.61\,\mu\mathrm{m}$ per side. An SiO$_2$ mask etched at $5\,\mathrm{nm/min}$ loses about $0.26\,\mu\mathrm{m}$, so under these assumptions it must start thicker than that. Real surfaces also depart from identical neighbourhoods through roughness and attached gas bubbles, which this estimate does not size.

Among the numerical examples computed here, the largest change of speed comes from replacing the automaton by Monte Carlo: at fixed $p$ and with inert three-bond atoms, the speed falls to about 0.44 of the automaton value. Calibrating $p$ within the algorithm that will be used removes this discrepancy for the (100) rate, but does not make the two models' surface roughness or their \{111\}/(100) rate ratio equal. The computed values are collected in the numerical output below.

\section*{Computed values}
\begin{verbatim}
removal rate p: 120 1/s
three-bond rate: 30 1/s
rate for one or zero bonds: 1200 1/s
silicon lattice constant: 0.54310 nm
(100) layer spacing: 0.13578 nm
simulated first-layer time: 8.3333 ms
simulated twelfth-layer time: 100.000 ms
(100) etch rate: 16.293 nm/s
(100) etch rate, converted: 0.9776 um/min
layer time with fixed step 1.0 ms: 9.000 ms
occupation after 4 ms: 0.520
layer time with fixed step 0.5 ms: 8.500 ms
layer time with fixed step 0.1 ms: 8.400 ms
uneven start, time range in layer 1: 3.933 ms
uneven start, time range in layer 12: 0.514 ms
Monte Carlo layer size: 800 atoms
Monte Carlo mean fraction left at 1/p: 0.3679
Monte Carlo standard deviation of it: 0.0170
Monte Carlo mean time of last atom: 60.52 ms
atoms removed in comparison: 192
automaton time for them: 50.00 ms
Gillespie mean time: 47.88 ms
Gillespie standard error: 0.54 ms
random-threshold mean time: 48.89 ms
random-threshold standard error: 0.49 ms
relative speed, 1 stages: 0.445; lower bound 0.373
one-stage shift on doubling width: -0.0213
one-stage shift to deeper window: -0.0051
relative speed, 16 stages: 0.789; lower bound 0.755
relative speed, 64 stages: 0.885; lower bound 0.866
relative speed, 1024 stages: 0.969; lower bound 0.964
pit atoms removed per layer: 25 20 16 12 9 6 4 2 1
pit closing time: 75.00 ms
pit wall angle: 54.74 degrees
target depth: 50 um
time for target depth: 51.15 min
depth predicted with 1 ms steps: 46.30 um
minimum opening for a flat floor: 70.71 um
rough inputs: 353 K, activation 0.6 eV
rate change for +1 K: 5.73 percent
rough hydroxide concentration: 6 mol/L
rough diffusivity: 3e-05 cm2/s; film 100 um
hydroxide depletion, 2 OH per Si: 1.50 percent
rough (111)/(100) rate ratio: 0.01
mask undercut per side: 0.61 um
rough SiO2 etch rate: 5 nm/min
SiO2 mask loss: 256 nm
\end{verbatim}
